# Raman selection rule for backscattering from a zincblende (001) surface

## The question

A laser beam enters a GaAs wafer, and the light scattered straight back is analysed for first-order Stokes lines, in which one zone-centre optical phonon is created. The cubic axes are $x,y,z$, and the surface is (001) unless stated otherwise. The displacement of the Ga sublattice relative to the As sublattice is $\mathbf u$. Deformation-potential scattering means that $\mathbf u$ itself changes the electronic susceptibility, with no macroscopic electric field involved:

$$\delta\chi_{ij}=\sum_k R_{ijk}u_k .$$

Take a perfect crystal without free carriers until part (h).

Data, all rough typical values: wavelength $\lambda=532$ nm; refractive index $n=4.1$; extinction coefficient $\kappa=0.3$; lattice constant $a=0.565$ nm; masses 69.72 u and 74.92 u; transverse frequency $\omega_{TO}/2\pi=8.00$ THz; Born charge $Ze$ with $Z=2.2$; electronic permittivity $\varepsilon_\infty=10.9$; temperature 300 K.

## (a) Which phonons take part?

**Find the phonon wave vector, and show how the macroscopic field fixes the directions of $\mathbf u$ and the frequencies.**

The phonon frequency is below two per cent of the laser frequency, so the incident and scattered wave vectors have nearly equal length $2\pi n/\lambda$. They are opposite, and $\mathbf q=\mathbf k_i-\mathbf k_s$ lies along $z$ with

$$q=\frac{4\pi n}{\lambda}=\frac{4\pi(4.1)}{532\ \text{nm}}=0.0968\ \text{nm}^{-1}.$$

This is 0.0087 of $2\pi/a$, so the zone-centre description is a good start.

Let $\mu$ be the reduced mass and $V=a^3/4$ the primitive-cell volume. Cubic symmetry makes the short-range restoring force isotropic:

$$\mu\ddot{\mathbf u}=-\mu\omega_{TO}^2\mathbf u+Ze\mathbf E,\qquad
\mathbf P=\frac{Ze}{V}\mathbf u+\varepsilon_0(\varepsilon_\infty-1)\mathbf E .$$

Without retardation, $\mathbf E$ is curl-free and therefore parallel to $\hat{\mathbf q}$. Without free charge, $\hat{\mathbf q}\cdot(\varepsilon_0\mathbf E+\mathbf P)=0$. Hence

$$\mathbf E=-\frac{Ze}{\varepsilon_0\varepsilon_\infty V}\,\hat{\mathbf q}(\hat{\mathbf q}\cdot\mathbf u).$$

Inserting this field and $\ddot{\mathbf u}=-\omega^2\mathbf u$ gives

$$\omega^2\mathbf u=\omega_{TO}^2\mathbf u+\frac{S}{\varepsilon_\infty}\hat{\mathbf q}(\hat{\mathbf q}\cdot\mathbf u),\qquad S=\frac{(Ze)^2}{\varepsilon_0\mu V}.$$

If $\mathbf u\perp\hat{\mathbf q}$, the last term vanishes: these are two TO modes at $\omega_{TO}$. If $\mathbf u\parallel\hat{\mathbf q}$, the field stiffens the motion: this is the LO mode, with

$$\omega_{LO}^2=\omega_{TO}^2+S/\varepsilon_\infty .$$

The data give $\omega_{LO}/2\pi=8.72$ THz (291 cm$^{-1}$), against 8.00 THz (267 cm$^{-1}$) for TO. In this geometry LO moves along $z$ and TO moves in the $xy$ plane.

Two approximations can be sized. Retardation shifts the TO frequency by a relative $3.1\times10^{-6}$. Absorption limits the depth over which phonons are selected: the light travels in and out, so the product of the two field amplitudes falls as $e^{-4\pi\kappa z/\lambda}$. This gives $q$ a Lorentzian half-width $4\pi\kappa/\lambda$, or $\kappa/n=0.073$ relative to $q$. The spread is along $z$ and does not turn $\mathbf q$.

## (b) The Raman tensor

**Use the symmetry of the tetrahedral group $T_d$ to find all components $R_{ijk}$.**

The operations of $T_d$ do not exchange the sublattices, so $\mathbf u$ transforms as an ordinary vector and $R_{ijk}$ as a third-rank tensor.

A half turn about $z$ reverses $x$ and $y$. It multiplies a component by $(-1)^{N_x+N_y}$, where $N_x$ is the number of indices equal to $x$, and so on. An invariant component therefore needs $N_x+N_y$ even. A half turn about $x$ likewise needs $N_y+N_z$ even. The three numbers thus have the same parity. Since they add to three, each must be one: the indices are all different.

The mirror exchanging $x$ and $y$ gives $R_{xyz}=R_{yxz}$. Threefold rotations permute $x,y,z$ cyclically and connect the remaining components. All six are equal:

$$R_{ijk}=d\,|\epsilon_{ijk}|,$$

where $\epsilon_{ijk}$ is the Levi-Civita symbol. For displacement along $z$, for example,

$$R_z=d\begin{pmatrix}0&1&0\\1&0&0\\0&0&0\end{pmatrix}.$$

Displacement along $x$ gives only $yz$ and $zy$ components; displacement along $y$ gives only $xz$ and $zx$.

## (c) A microscopic model for $d$

**Each bond of length $l$ has polarizabilities $\alpha_\parallel(l)$ along it and $\alpha_\perp(l)$ across it, both divided by $\varepsilon_0$. Find $d$. Evaluate it for $\alpha_\parallel=0.200$ nm³ and $\alpha_\perp=0.067$ nm³, varying as $l^4$ and $l^{1.5}$.**

Let the unit vectors $\mathbf b$ point from an As atom to its four Ga neighbours: $(1,1,1)/\sqrt3$, $(1,-1,-1)/\sqrt3$, $(-1,1,-1)/\sqrt3$ and $(-1,-1,1)/\sqrt3$. With $g=\alpha_\parallel-\alpha_\perp$,

$$V\chi_{ij}=\sum_{\text{bonds}}\left[\alpha_\perp\delta_{ij}+g\,\hat r_i\hat r_j\right],\qquad \mathbf r=l\mathbf b+\mathbf u .$$

To first order, the length changes by $\mathbf b\cdot\mathbf u$ and the direction by $[\mathbf u-\mathbf b(\mathbf b\cdot\mathbf u)]/l$. Thus

$$V\delta\chi_{ij}=\sum_{\text{bonds}}\Big[\alpha_\perp'(\mathbf b\cdot\mathbf u)\delta_{ij}+g'(\mathbf b\cdot\mathbf u)b_ib_j
+\frac gl\big(u_ib_j+b_iu_j-2b_ib_j\,\mathbf b\cdot\mathbf u\big)\Big].$$

Since $\sum\mathbf b=0$, the terms with a single factor of $\mathbf b$ vanish. In $\sum b_ib_jb_k$, a repeated index gives a factor $1/3$ times a component of $\sum\mathbf b$, hence zero. For three different indices, each bond contributes $1/(3\sqrt3)$. Therefore

$$\sum_{\text{bonds}}b_ib_jb_k=\frac{4}{3\sqrt3}|\epsilon_{ijk}|,\qquad
d=\frac{4}{3\sqrt3\,V}\left(g'-\frac{2g}{l}\right).$$

The first term comes from stretching bonds, the second from turning them. Here $l=0.2447$ nm, $V=0.04509$ nm³, $g=0.133$ nm³ and

$$g'=\frac{4(0.200)-1.5(0.067)}{0.2447}=2.859\ \text{nm}^2 .$$

The result is $d=30.25$ nm$^{-1}$. These polarizabilities are illustrative: they give an electronic susceptibility of 9.88, close to $\varepsilon_\infty-1=9.9$, but do not predict the Raman strength at 532 nm. The selection rule does not depend on them.

## (d) Backscattering from (001)

**The incident and analysed linear polarizations make angles $t_i$ and $t_s$ with [100]. Find the LO and TO intensities.**

The oscillating dipole, projected on the analysed polarization, is proportional to $\mathbf F\cdot\mathbf u$, where

$$F_k=\sum_{ij}e_{s,i}R_{ijk}e_{i,j}.$$

Apart from the thermal factors of part (g), the LO intensity is the squared component of $\mathbf F$ along $\hat{\mathbf q}$. The two TO modes supply the rest:

$$I_{LO}=(\mathbf F\cdot\hat{\mathbf q})^2,\qquad I_{TO}=|\mathbf F|^2-(\mathbf F\cdot\hat{\mathbf q})^2 .$$

Light travelling along $z$ has $e_{i,z}=e_{s,z}=0$. Consequently

$$F_x=d(e_{s,y}e_{i,z}+e_{s,z}e_{i,y})=0,\qquad
F_y=d(e_{s,x}e_{i,z}+e_{s,z}e_{i,x})=0,$$

$$F_z=d(\cos t_s\sin t_i+\sin t_s\cos t_i)=d\sin(t_i+t_s).$$

With $\hat{\mathbf q}$ along $z$,

$$\boxed{I_{LO}=d^2\sin^2(t_i+t_s),\qquad I_{TO}=0.}$$

First-order deformation-potential scattering is permitted for LO and forbidden for TO. A TO phonon does modulate the susceptibility, but only in components that need a field along $z$ for excitation or detection.

Permission does not guarantee an LO signal in every setting:

- Both polarizations along [100]: $I_{LO}=0$.
- One along [100], one along [010]: $I_{LO}=d^2$.
- Both along [110]: $I_{LO}=d^2$.
- One along [110], one along $[1\bar10]$: $I_{LO}=0$.

If the analyser is removed, the intensities for $t_s$ and $t_s+90^\circ$ add. Their sum is $d^2(\sin^2+\cos^2)=d^2$, independent of the incident polarization.

## (e) Is the rule special to (001), and does it survive finite $q$?

**Repeat the calculation for a (110) surface. Then return to (001) and allow the Raman tensor to depend on $\mathbf q\parallel z$.**

For (110), $\hat{\mathbf q}=(1,1,0)/\sqrt2$. Any polarization perpendicular to it has the form $(A,-A,B)$. Let the incident one be $(A,-A,B)$ and the analysed one $(A',-A',B')$. Then

$$\mathbf F=d\,(-A'B-B'A,\;A'B+B'A,\;-2AA').$$

The first two components cancel in $\mathbf F\cdot\hat{\mathbf q}$, so LO is forbidden. If both polarizations lie along $[1\bar10]$, then $A=A'=1/\sqrt2$, $B=B'=0$, and $I_{TO}=d^2$. The rule is reversed, so it belongs to the surface orientation and not to TO phonons as such.

For (001), apply a half turn about $z$. It leaves $\mathbf q$ unchanged, and it leaves the components $\delta\chi_{ij}$ with $i,j\in\{x,y\}$ unchanged because both indices change sign. It reverses a TO displacement. A coefficient linking the two must equal its own negative and is zero. In a perfect crystal, first-order TO scattering therefore remains forbidden for any $\mathbf q$ along $z$.

The LO zero for both polarizations along [100] is less well protected. The term $\delta_{ij}(\mathbf q\cdot\mathbf u)$ is allowed by symmetry and gives a diagonal tensor for LO. It opens a signal with both polarizations along [100], linear in $q$ in amplitude. The Fröhlich interaction, in which the LO field acts on electrons and holes, can use this opening. Its size requires a band calculation and is not estimated here. The LO zero for crossed polarizations along [110] and $[1\bar10]$ survives: the mirror exchanging $x$ and $y$ preserves $\mathbf q$ and the LO displacement but reverses that component of $\delta\chi$.

## (f) A miscut wafer

**The surface normal is tilted by $m$ from [001] towards [110], and the beam follows the normal. Find the TO leakage, and evaluate it for $m=2^\circ$.**

Write $\sigma=\sin m$ and $\gamma=\cos m$. The wave-vector direction and two transverse polarizations are

$$\hat{\mathbf q}=\Big(\tfrac{\sigma}{\sqrt2},\tfrac{\sigma}{\sqrt2},\gamma\Big),\quad
\mathbf t=\Big(\tfrac{\gamma}{\sqrt2},\tfrac{\gamma}{\sqrt2},-\sigma\Big),\quad
\mathbf v=\tfrac{1}{\sqrt2}(1,-1,0).$$

With both polarizations along $\mathbf t$,

$$\mathbf F=d(2t_yt_z,2t_xt_z,2t_xt_y)=d(-\sqrt2\sigma\gamma,-\sqrt2\sigma\gamma,\gamma^2).$$

Its projections are

$$\mathbf F\cdot\hat{\mathbf q}=d\gamma(\gamma^2-2\sigma^2),\quad
\mathbf F\cdot\mathbf t=d(-2\sigma\gamma^2-\sigma\gamma^2)=-3d\sigma\gamma^2,\quad \mathbf F\cdot\mathbf v=0 .$$

Hence $I_{TO}=9d^2\sin^2m\cos^4m$. With both along $\mathbf v$, $\mathbf F=(0,0,-d)$, so $I_{LO}=d^2\cos^2m$ and $I_{TO}=d^2\sin^2m$. With crossed polarizations, $\mathbf F=d\sigma\mathbf v$, so LO vanishes and $I_{TO}=d^2\sin^2m$.

At $m=0$ the ideal rule returns. At $m=90^\circ$ the $\mathbf v,\mathbf v$ result becomes that of the (110) surface. For $m=2^\circ$ and both polarizations along $\mathbf t$, $I_{TO}=0.01094d^2$ and $I_{LO}=0.99150d^2$, a ratio of 1.10%. Both along $\mathbf v$ give only $I_{TO}=0.00122d^2$; the factor of nearly nine comes from the amplitude factor of three.

## (g) A microscope lens

**A lens of numerical aperture NA is centred on [001]. Its pupil is filled uniformly and collects uniformly. Find the leading TO leakage. For NA = 0.5, estimate the TO/LO ratio, including the LO electric field and thermal factors. The Faust-Henry coefficient is $C=-0.5$.**

*Geometry.* Inside the crystal, let the ray directions be $(\boldsymbol\alpha,-1)$ and $(\boldsymbol\beta,1)$ to first order in the small two-component tilts. Let $\mathbf p$ and $\mathbf s$ be the incident and analysed polarizations on the lens axis. Transversality requires

$$\mathbf e_i=(\mathbf p,\mathbf p\cdot\boldsymbol\alpha),\qquad
\mathbf e_s=(\mathbf s,-\mathbf s\cdot\boldsymbol\beta).$$

Polarization-dependent transmission at the surface is neglected. Define $\tilde{\mathbf p}=(p_y,p_x)$, $\tilde{\mathbf s}=(s_y,s_x)$ and $G=\mathbf p\cdot\tilde{\mathbf s}=\sin(t_i+t_s)$. Then

$$\mathbf F_{xy}/d=\tilde{\mathbf s}(\mathbf p\cdot\boldsymbol\alpha)-\tilde{\mathbf p}(\mathbf s\cdot\boldsymbol\beta),\qquad F_z/d=G .$$

The wave vector is parallel to $(\boldsymbol\alpha-\boldsymbol\beta,-2)$, so, up to an irrelevant sign, $\hat{\mathbf q}=((\boldsymbol\beta-\boldsymbol\alpha)/2,1)$. Removing the longitudinal part leaves the TO amplitude

$$\mathbf T=\left[\tilde{\mathbf s}(\mathbf p\cdot\boldsymbol\alpha)+\tfrac G2\boldsymbol\alpha\right]
-\left[\tilde{\mathbf p}(\mathbf s\cdot\boldsymbol\beta)+\tfrac G2\boldsymbol\beta\right].$$

For one scattered direction, different incident rays select different $\mathbf q$. Thermal phonons with different $\mathbf q$ are uncorrelated, so intensities add. The tilts average to zero independently, and $\langle\alpha_a\alpha_b\rangle=\langle\beta_a\beta_b\rangle=w\delta_{ab}$. The first bracket squared averages to

$$w\left(1+G\,\mathbf p\cdot\tilde{\mathbf s}+\tfrac{G^2}{2}\right)=w\left(1+\tfrac32G^2\right),$$

and the second gives the same. In a uniform pupil the squared sine of the external angle averages to $\mathrm{NA}^2/2$. Refraction divides it by $n^2$, and each component has half, so $w=\mathrm{NA}^2/(4n^2)$. Therefore

$$\frac{I_{TO}}{d^2}=\frac{\mathrm{NA}^2}{2n^2}\left[1+\tfrac32\sin^2(t_i+t_s)\right].$$

For both polarizations along [110] this is $0.25(2.5)/(2\times4.1^2)=0.01859$. Direct averaging over the finite ray angles gives 0.01844, with $I_{LO}=0.98155d^2$: a ratio of 1.88%. The high index keeps it small, since the largest internal angle is 7.0°.

For both along [100], the average gives $I_{TO}=7.39\times10^{-3}d^2$ but $I_{LO}=2.52\times10^{-5}d^2$. The LO amplitude is second order in the tilts when $G=0$, whereas the TO amplitude is first order. On axis both lines vanish in this setting; through the lens, within this mechanism, TO is the stronger one. The small LO value is sensitive to the neglected surface transmission, which acts at the external angles of up to 30°: including it for a bare surface raises $I_{LO}$ to about $3\times10^{-4}d^2$, still well below TO.

*LO field.* A field $\mathbf E$ has the symmetry of $\mathbf u$, so it adds $h|\epsilon_{ijk}|E_k$ to $\delta\chi_{ij}$. The tensor shape, and hence the rule, is unchanged. A static field displaces the ions by $u=ZeE/(\mu\omega_{TO}^2)$. The coefficient $C$ is the ratio of the resulting ionic part $du$ to the direct part $hE$, so $h=dZe/(\mu\omega_{TO}^2C)$. Inserting the LO field of part (a),

$$\frac{d_{LO}}d=1-\frac{(Ze)^2}{\varepsilon_0\varepsilon_\infty\mu V\,C\omega_{TO}^2}
=1-\frac{\omega_{LO}^2-\omega_{TO}^2}{C\omega_{TO}^2}=1.377 .$$

Because $C$ is negative, the two LO contributions reinforce each other. The LO intensity rises by $1.377^2=1.896$.

*Thermal factor.* Creating a phonon carries the squared displacement $\hbar(\bar n+1)/(2\mu\omega)$, with $\bar n$ the Bose occupation. At 300 K, $\bar n+1$ is 1.385 for TO and 1.329 for LO, so the TO/LO factor is

$$\frac{1.385/8.00}{1.329/8.72}=1.136 .$$

The estimated ratio for both polarizations along [110] is $1.88\%\times1.136/1.896=1.13\%$. The same factors reduce the miscut ratio of part (f) from 1.10% to 0.66%. The lens and miscut were treated separately. The last digits of the lens ratios depend on the neglected surface transmission: for a bare surface it raises 1.88% by up to 0.07 and 1.13% by up to 0.04 percentage points.

## (h) Doped material and the reading of a spectrum

**Free electrons of effective mass $0.067m_e$ are added. Find the longitudinal frequencies at $10^{16}$ and $2\times10^{18}$ cm$^{-3}$, neglecting damping and wave-vector dependence. Does a line near $\omega_{TO}$ prove that the TO rule has failed?**

For electron density $N$ and effective mass $m^*$, let $\omega_p^2=Ne^2/(\varepsilon_0\varepsilon_\infty m^*)$. Longitudinal modes occur where the permittivity vanishes:

$$\varepsilon_\infty+\frac{S}{\omega_{TO}^2-\omega^2}-\varepsilon_\infty\frac{\omega_p^2}{\omega^2}=0 .$$

Using $S=\varepsilon_\infty(\omega_{LO}^2-\omega_{TO}^2)$ and clearing denominators,

$$\omega^4-\omega^2(\omega_{LO}^2+\omega_p^2)+\omega_p^2\omega_{TO}^2=0 .$$

At $10^{16}$ cm$^{-3}$ the plasma frequency is 1.05 THz. The plasmon-like mode is at 0.96 THz and the phonon-like mode at 8.73 THz, only 0.010 THz above the undoped LO line. At $2\times10^{18}$ cm$^{-3}$ the plasma frequency is 14.9 THz, and the modes lie at 7.72 and 15.4 THz. For $\omega_p\to\infty$ the lower root tends to $\omega_{TO}$: mobile electrons screen the field that had stiffened the LO motion.

A line near 8 THz is therefore not proof of TO scattering. The lower coupled mode is longitudinal, so its displacement is along $z$ and the (001) rule permits it. Polarization helps to separate the cases. With both polarizations along [100], the part of the coupled-mode signal that follows the tensor $|\epsilon_{ijk}|$ vanishes on axis, while TO leakage through a lens remains. This test is inconclusive if diagonal scattering of the kind found in part (e) is appreciable.

**Comparison with real wafers.** The two undoped frequencies are close to the familiar room-temperature GaAs lines, roughly 270 and 290 cm$^{-1}$. The optical constants are also typical, but $C$ depends on photon energy, and $-0.5$ is a rough value. For the lens used here and both polarizations along [110], the ideal zero becomes a TO line of about 1% of LO, provided the diagonal LO scattering allowed in part (e) is weak. With both along [100], TO is the stronger line only if that diagonal scattering is small enough: an LO amplitude of about $0.09d$ per unit displacement from this source already makes the two lines equal, and a larger one makes LO the stronger. Heavy doping can add a permitted longitudinal line near TO. At $2\times10^{18}$ cm$^{-3}$ the model puts it 0.28 THz below TO, but that offset is a small-$q$ result. The Fermi velocity $v_F=\hbar(3\pi^2N)^{1/3}/m^*$ is about $6.7\times10^5$ m/s, so with the $q$ of part (a) $qv_F/2\pi$ is about 10 THz, above the mode frequency. The wave-vector dependence neglected in part (h) then matters, and neither the offset nor the 15.4 THz of the upper mode should be expected in this experiment. If the electrons still screen strongly at this wave vector and frequency, they draw the longitudinal line towards $\omega_{TO}$, so the warning about reading the spectrum stands. At $10^{16}$ cm$^{-3}$ the thermal speed $\sqrt{k_BT/m^*}$, about $2.6\times10^5$ m/s, gives 4 THz in the same way, so the 0.96 THz mode is also only a small-$q$ result. The 0.010 THz shift of the LO line is one too: with the wave-vector dependence of a parabolic band included it is nearer 0.013 THz, which is still small. Surface depletion also matters in a real doped wafer. The light travels in and out, so most of the signal comes from the first 70 nm or so. For a surface barrier of 0.5 to 0.8 V, the layer emptied of electrons is about 300 nm thick at $10^{16}$ cm$^{-3}$, so the coupled modes would hardly be seen there. At $2\times10^{18}$ cm$^{-3}$ it is about 20 nm thick and adds an unscreened LO line to the spectrum. Nonparabolic bands and damping would alter the positions further, and crystal disorder can relax the rule itself; the calculated frequencies include none of these effects.

## Calculated quantities

```
laser wavelength: 532 nm
refractive index n, k: 4.1, 0.3
lattice constant: 0.565 nm
masses Ga, As: 69.72, 74.92 u
Born charge, eps_inf: 2.2 e, 10.9
TO frequency: 8.00 THz = 267 cm^-1
LO frequency: 8.72 THz = 291 cm^-1
phonon wave vector: 0.0968 nm^-1
q / (2 pi/a): 0.0087
Td operations, invariant tensors: 24, 1
bond length, cell volume: 0.2447 nm, 0.04509 nm^3
bond alpha along, across: 0.2, 0.067 nm^3
bond-length exponents: 4.0, 1.5
model susceptibility: 9.88
g, g': 0.133 nm^3, 2.859 nm^2
Raman constant d: 30.25 nm^-1
ideal (001) intensities in units of d^2:
  [100],[100]: LO 0.000, TO 0.000
  [100],[010]: LO 1.000, TO 0.000
  [110],[110]: LO 1.000, TO 0.000
  [110],[1-10]: LO 0.000, TO 0.000
(110) control, both [1-10]: LO 0.000, TO 1.000
miscut towards [110]: 2.0 degrees
  both in tilt plane: LO 0.99150, TO 0.01094 d^2
  both [1-10]: LO 0.99878, TO 0.00122 d^2
  crossed: LO 0.00000, TO 0.00122 d^2
lens NA: 0.5
largest internal angle: 7.00 degrees
lens, both [110]: LO 0.98155, TO 0.01844 d^2
leading TO formula, both [110]: 0.01859 d^2
lens, both [100]: LO 2.52e-05, TO 7.39e-03 d^2
Faust-Henry coefficient: -0.5
d_LO/d: 1.377; squared: 1.896
temperature: 300 K
nbar+1 for TO, LO: 1.385, 1.329
thermal TO/LO factor: 1.136
lens TO/LO, geometry only: 1.88 %
lens TO/LO, with both factors: 1.13 %
miscut TO/LO, tilt plane, geometry: 1.10 %
miscut TO/LO, with both factors: 0.66 %
light intensity decay depth: 141 nm
relative q half-width k/n: 0.073
relative TO retardation shift: 3.1e-06
electron mass ratio: 0.067
carriers 1e+16 cm^-3: plasma 1.05 THz
  coupled modes: 0.963, 8.731 THz
carriers 2e+18 cm^-3: plasma 14.86 THz
  coupled modes: 7.717, 15.404 THz
LO shift at low density: 0.0102 THz
```
